# Thomas-Fermi electron accumulation in strontium titanate with a cubic dielectric response: a program that tests the result

```python
# Result under test: an electron accumulation layer in a dielectric with
# E = beta*D^3 and a degenerate Thomas-Fermi gas n = K*phi^(3/2) has
#   n(x) = (5 N / 7 d) * (1 + x/d)^(-12/7),
#   d = (8/7) * (5/(8 e K))^(2/5) * beta^(-3/5) * sigma^(-7/5).
# x: depth; D: displacement; E: field; phi: potential (zero in the bulk);
# N: sheet density; sigma = e*N = D at the surface; d: shift of the depth.
# Depths in the code, d included, are in nm; most other quantities are in SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

q, hbar, m_e = const.e, const.hbar, const.m_e
eps0, k_B = const.epsilon_0, const.k

# Rough typical inputs for strontium titanate at low temperature
beta = 8.0e9            # V m^5 / C^3
kappa = 20000.0         # linear relative permittivity
m_light, m_heavy = 0.7, 7.0
N_sheet = 1.0e18        # 1/m^2
temperature = 4.0       # K
gap_eV = 3.2
splitting_eV = 0.03     # spin-orbit splitting of the conduction bands
stiffness = 1.0e-10     # V m^3 / C, polarization-gradient coefficient
kappa_oxide = 3.9       # silicon dioxide gate
oxide_breakdown = 10.0  # MV/cm

sigma = q * N_sheet
linear = 1 / (eps0 * kappa)
m_dos = (m_light**2 * m_heavy) ** (1 / 3)
K = (2 * m_dos * m_e * q / hbar**2) ** 1.5 / np.pi**2


def surface_potential(s, K_value):
    return (5 * beta * s**4 / (8 * q * K_value)) ** 0.4


def shift_nm(s, K_value):
    return 1e9 * (8 / 7) * (5 / (8 * q * K_value)) ** 0.4 \
        * beta ** (-0.6) * s ** (-1.4)


def density(x_nm, s, K_value):
    d = shift_nm(s, K_value)
    return 5 * s / (7 * q * d * 1e-9) * (1 + x_nm / d) ** (-12 / 7)


def shoot(lin, s, K_value):
    """Solve Poisson + Thomas-Fermi by bisection on the surface potential."""
    def rhs(x, y):
        D = y[1] * s
        return [-1e-9 * (lin * D + beta * D**3),
                -1e-9 * q * K_value * max(y[0], 0.0) ** 1.5 / s]

    def phi_zero(x, y):
        return y[0]

    def D_zero(x, y):
        return y[1]
    phi_zero.terminal = True
    D_zero.terminal = True
    low, high = 1e-3, 1.0
    for _ in range(60):
        mid = 0.5 * (low + high)
        sol = solve_ivp(rhs, (0, 2000), [mid, 1.0], method="DOP853",
                        rtol=1e-11, atol=1e-16, dense_output=True,
                        events=(phi_zero, D_zero))
        if sol.t_events[0].size:
            low = mid
        elif sol.t_events[1].size:
            high = mid
        else:
            break
    assert sol.t[-1] > 40
    return mid, sol.sol


def exponent_and_shift(solution, s):
    """Exponent and shift from n/|dn/dx|, with neither assumed."""
    def length(x):
        phi, u = solution(x)
        return 1e9 * phi / (1.5 * beta * (u * s) ** 3)
    p = 19.0 / (length(20.0) - length(1.0))
    return p, p * length(0.0)


# State counting in three ellipsoidal bands on a k grid
phi_test = 0.05
axis_l = np.sqrt(2 * m_light * m_e * q * phi_test) / hbar
axis_h = np.sqrt(2 * m_heavy * m_e * q * phi_test) / hbar
dk = axis_l / 40
kl = (np.arange(-42, 42) + 0.5) * dk
kh = (np.arange(-130, 130) + 0.5) * dk
inside = ((kl[:, None, None] / axis_l) ** 2 + (kl[None, :, None] / axis_l) ** 2
          + (kh[None, None, :] / axis_h) ** 2) < 1
counted = 3 * 2 * inside.sum() * dk**3 / (2 * np.pi) ** 3
# tolerance: surface roughness of a grid with 40 cells per short half-axis
assert abs(counted / (K * phi_test**1.5) - 1) < 3e-3

# Pure cubic dielectric: numerical solution against the formulas
phi0, d = surface_potential(sigma, K), shift_nm(sigma, K)
phi0_num, cubic_sol = shoot(0.0, sigma, K)
p_num, d_num = exponent_and_shift(cubic_sol, sigma)
assert abs(phi0_num / phi0 - 1) < 1e-6
assert abs(p_num - 12 / 7) < 1e-3
assert abs(d_num / d - 1) < 1e-3
worst = 0.0
for x in (0.0, 1.0, 5.0, 10.0, 20.0, 40.0):
    phi_x, u_x = cubic_sol(x)
    worst = max(worst, abs(K * phi_x**1.5 / density(x, sigma, K) - 1))
    assert abs(u_x / (1 + x / d) ** (-5 / 7) - 1) < 2e-4
assert worst < 2e-4

# Scaling of the shift with surface charge
_, double_sol = shoot(0.0, 2 * sigma, K)
_, d_double = exponent_and_shift(double_sol, 2 * sigma)
shift_power = np.log(d_double / d_num) / np.log(2)
assert abs(shift_power + 7 / 5) < 2e-3

# One of three bands removed
_, two_band_sol = shoot(0.0, sigma, 2 * K / 3)
two_band_n = (2 * K / 3) * two_band_sol(20.0)[0] ** 1.5
assert abs(two_band_n / density(20.0, sigma, 2 * K / 3) - 1) < 2e-4
two_band_ratio = two_band_n / density(20.0, sigma, K)


# Linear plus cubic dielectric through the extended first integral
def field_full(phi):
    pressure = 0.4 * q * K * phi**2.5
    D = np.sqrt(4 * pressure
                / (linear + np.sqrt(linear**2 + 4 * beta * pressure)))
    return linear * D + beta * D**3


def exponent_full(phi):
    def length(f):
        return f / (1.5 * field_full(f))
    step = 1e-4
    slope = (length(phi * (1 + step)) - length(phi * (1 - step))) \
        / (2 * step * phi)
    return -1 / (field_full(phi) * slope)


phi0_full = ((linear * sigma**2 / 2 + beta * sigma**4 / 4)
             / (0.4 * q * K)) ** 0.4
full_profile = solve_ivp(
    lambda x, y: [-1e-9 * field_full(np.exp(y[0])) / np.exp(y[0])],
    (0, 200), [np.log(phi0_full)], rtol=1e-10, atol=1e-12,
    method="DOP853", dense_output=True).sol
phi0_full_num, full_sol = shoot(linear, sigma, K)
assert abs(phi0_full_num / phi0_full - 1) < 1e-6
for x in (1.0, 10.0, 20.0):
    assert abs(full_sol(x)[0] / np.exp(full_profile(x)[0]) - 1) < 1e-4
p_deep = exponent_full(1e-7)
assert abs(p_deep - 6) < 0.01
D_c = np.sqrt(linear / beta)
x_c = d * ((sigma / D_c) ** 1.4 - 1)
phi_c = phi0 * (1 + x_c / d) ** (-8 / 7)

# Quantum levels in the fixed cubic Thomas-Fermi potential, hard wall at x=0
h_nm = 0.05
grid = h_nm * np.arange(1, 3001)
potential = -phi0 * (1 + grid / d) ** (-8 / 7)
n_quantum = np.zeros_like(grid)
for m_z, m_plane, copies in ((m_heavy, m_light, 1),
                             (m_light, np.sqrt(m_light * m_heavy), 2)):
    hop = hbar**2 / (2 * m_z * m_e * (h_nm * 1e-9) ** 2) / q
    levels, waves = eigh_tridiagonal(
        2 * hop + potential, -hop * np.ones(grid.size - 1),
        select="v", select_range=(-1.01 * phi0, 0.0))
    filling = copies * m_plane * m_e * q * (-levels) / (np.pi * hbar**2)
    n_quantum += (waves**2 @ filling) / (h_nm * 1e-9)
windows = ((0, 5), (5, 10), (10, 20))
tf_sheet, qm_sheet = [], []
for a, b in windows:
    tf_sheet.append(N_sheet * ((1 + a / d) ** (-5 / 7)
                               - (1 + b / d) ** (-5 / 7)))
    chosen = (grid > a) & (grid <= b)
    qm_sheet.append(n_quantum[chosen].sum() * h_nm * 1e-9)
deviation = [b / a - 1 for a, b in zip(tf_sheet, qm_sheet)]
assert abs(deviation[2]) < abs(deviation[0])


def phase_measure(x_nm, mass):
    phi = phi0 * (1 + x_nm / d) ** (-8 / 7)
    return np.sqrt(2 * mass * m_e * q * phi) / hbar * (x_nm + d) * 1e-9


# Sizes of the other neglected effects
E0 = beta * sigma**3
eta = q * phi_c / (k_B * temperature)
thermal = 1.5 * quad(lambda e: np.sqrt(e) * expit(eta - e), 0, eta + 50,
                     points=[eta], limit=200)[0] / eta**1.5


def gradient_ratio(x_nm):
    s = 1 + x_nm / d
    curvature = (60 / 49) * sigma / (d * 1e-9) ** 2 * s ** (-19 / 7)
    return stiffness * curvature / (beta * (sigma * s ** (-5 / 7)) ** 3)


n0 = density(0.0, sigma, K)
k_F = (np.pi**2 * n0) ** (1 / 3)
eps_diff = 1 / (linear + 3 * beta * sigma**2)
exchange = q * k_F / (4 * np.pi**2 * eps_diff)
x_split = d * ((phi0 / splitting_eV) ** (7 / 8) - 1)
oxide_field = sigma / (kappa_oxide * eps0) * 1e-8

print(f"Input beta: {beta:.2e} V m^5/C^3; relative permittivity: {kappa:.0f}")
print(f"Input masses: light {m_light}, heavy {m_heavy} electron masses")
print(f"Input sheet density: {N_sheet*1e-4:.2e} cm^-2; T: {temperature} K")
print(f"Density-of-states mass per band: {m_dos:.3f} electron masses")
print(f"K: {K*1e-6:.3e} cm^-3 V^-1.5")
print(f"K from counted states / formula: {counted/(K*phi_test**1.5):.4f}")
print(f"Surface displacement: {sigma*100:.2f} uC/cm2")
print(f"Surface field: {E0*1e-8:.3f} MV/cm")
print(f"Surface band bending, formula: {phi0*1e3:.3f} meV")
print(f"Surface band bending, shooting: {phi0_num*1e3:.3f} meV")
print(f"Shift d, formula: {d:.4f} nm; shooting: {d_num:.4f} nm")
print(f"Exponent from shooting: {p_num:.5f}; 12/7 = {12/7:.5f}")
print(f"Largest relative density error, 0 to 40 nm: {worst:.1e}")
print(f"Power of sigma in d, shooting: {shift_power:.4f}")
print(f"Surface density: {n0*1e-6:.3e} cm^-3")
print(f"Charge fraction within 10 nm, cubic profile: {1-(1+10/d)**(-5/7):.3f}")
print(f"Charge fraction within 100 nm, cubic profile: {1-(1+100/d)**(-5/7):.3f}")
print("Depth nm | n cubic cm^-3 | n linear+cubic cm^-3 | local exponent")
for x in (0.0, 2.0, 5.0, 10.0, 20.0, 50.0, 100.0):
    f = np.exp(full_profile(x)[0])
    print(f"{x:5.0f} | {density(x, sigma, K)*1e-6:.3e} | "
          f"{K*f**1.5*1e-6:.3e} | {exponent_full(f):.3f}")
print(f"Band bending with linear term: {phi0_full*1e3:.3f} meV")
print(f"Exponent far beyond crossover: {p_deep:.4f}")
print(f"Crossover displacement D_c: {D_c*100:.3f} uC/cm2")
print(f"Crossover depth x_c, cubic profile: {x_c:.2f} nm")
print(f"At x_c: Fermi energy {phi_c*1e3:.3f} meV, "
      f"density {density(x_c, sigma, K)*1e-6:.2e} cm^-3")
print(f"Thermal energy: {k_B*temperature/q*1e3:.3f} meV")
print(f"Density at 4 K / at 0 K, same potential, at x_c: {thermal:.4f}")
print("Window nm | Thomas-Fermi cm^-2 | quantum, fixed potential cm^-2 | deviation %")
for (a, b), t, w, r in zip(windows, tf_sheet, qm_sheet, deviation):
    print(f"{a}-{b} | {t*1e-4:.3e} | {w*1e-4:.3e} | {100*r:.1f}")
print(f"Depth of quantum density maximum: {grid[n_quantum.argmax()]:.2f} nm")
for x in (0.0, 20.0):
    print(f"k(x+d) at {x:.0f} nm: light {phase_measure(x, m_light):.2f}, "
          f"heavy {phase_measure(x, m_heavy):.2f}")
print(f"Rough band splitting: {splitting_eV*1e3:.0f} meV, "
      f"equals Fermi energy at {x_split:.2f} nm")
print(f"Density at 20 nm, two bands / three bands: {two_band_ratio:.3f}")
print(f"Rough gradient coefficient: {stiffness:.1e} V m^3/C")
print(f"Gradient field / cubic field: {gradient_ratio(0):.3f} at 0 nm, "
      f"{gradient_ratio(20):.3f} at 20 nm")
print(f"Differential relative permittivity at surface: {eps_diff/eps0:.1f}")
print(f"Exchange shift, uniform-field screening: {exchange*1e3:.2f} meV")
print(f"eps0*E/D at surface: {eps0*E0/sigma:.2e}")
print(f"Rough gap {gap_eV} eV; band bending / gap: {phi0/gap_eV:.4f}")
print(f"Field needed in SiO2 gate: {oxide_field:.1f} MV/cm; "
      f"rough breakdown {oxide_breakdown:.0f} MV/cm")
print("checks complete")
```

Output:

```
Input beta: 8.00e+09 V m^5/C^3; relative permittivity: 20000
Input masses: light 0.7, heavy 7.0 electron masses
Input sheet density: 1.00e+14 cm^-2; T: 4.0 K
Density-of-states mass per band: 1.508 electron masses
K: 2.523e+22 cm^-3 V^-1.5
K from counted states / formula: 1.0004
Surface displacement: 16.02 uC/cm2
Surface field: 0.329 MV/cm
Surface band bending, formula: 58.137 meV
Surface band bending, shooting: 58.137 meV
Shift d, formula: 2.0194 nm; shooting: 2.0194 nm
Exponent from shooting: 1.71428; 12/7 = 1.71429
Largest relative density error, 0 to 40 nm: 1.2e-05
Power of sigma in d, shooting: -1.4000
Surface density: 3.537e+20 cm^-3
Charge fraction within 10 nm, cubic profile: 0.720
Charge fraction within 100 nm, cubic profile: 0.939
Depth nm | n cubic cm^-3 | n linear+cubic cm^-3 | local exponent
    0 | 3.537e+20 | 3.653e+20 | 1.684
    2 | 1.087e+20 | 1.126e+20 | 1.643
    5 | 4.179e+19 | 4.421e+19 | 1.593
   10 | 1.662e+19 | 1.829e+19 | 1.581
   20 | 5.888e+18 | 6.833e+18 | 1.862
   50 | 1.349e+18 | 1.404e+18 | 4.191
  100 | 4.250e+17 | 2.481e+17 | 5.841
Band bending with linear term: 59.396 meV
Exponent far beyond crossover: 6.0000
Crossover displacement D_c: 2.657 uC/cm2
Crossover depth x_c, cubic profile: 22.97 nm
At x_c: Fermi energy 3.280 meV, density 4.74e+18 cm^-3
Thermal energy: 0.345 meV
Density at 4 K / at 0 K, same potential, at x_c: 1.0138
Window nm | Thomas-Fermi cm^-2 | quantum, fixed potential cm^-2 | deviation %
0-5 | 5.893e+13 | 3.279e+13 | -44.4
5-10 | 1.310e+13 | 1.294e+13 | -1.2
10-20 | 9.819e+12 | 9.966e+12 | 1.5
Depth of quantum density maximum: 0.95 nm
k(x+d) at 0 nm: light 2.09, heavy 6.60
k(x+d) at 20 nm: light 5.81, heavy 18.37
Rough band splitting: 30 meV, equals Fermi energy at 1.58 nm
Density at 20 nm, two bands / three bands: 1.092
Rough gradient coefficient: 1.0e-10 V m^3/C
Gradient field / cubic field: 0.146 at 0 nm, 0.037 at 20 nm
Differential relative permittivity at surface: 181.7
Exchange shift, uniform-field screening: 3.83 meV
eps0*E/D at surface: 1.82e-03
Rough gap 3.2 eV; band bending / gap: 0.0182
Field needed in SiO2 gate: 46.4 MV/cm; rough breakdown 10 MV/cm
checks complete
```
